# Appendix. Minima, saddles, barrier and curvatures of the quadratic $E\otimes e$ problem

## A.1 Premises and conventions

A metal atom is fixed at the origin, and six identical ligands of mass $M$ lie on the Cartesian axes, forming a reference octahedron of symmetry $O_h$. Let $u_{\pm x}$, $u_{\pm y}$, $u_{\pm z}$ be the outward displacements of the ligands along their bonds. The two components of the $e_g$ stretching vibration are defined as

$$
\begin{aligned}
Q_\theta&=\frac{2u_{+z}+2u_{-z}-u_{+x}-u_{-x}-u_{+y}-u_{-y}}{2\sqrt3},\\
Q_\epsilon&=\frac{u_{+x}+u_{-x}-u_{+y}-u_{-y}}{2}.
\end{aligned}\tag{A1}
$$

These combinations are orthonormal and have the dimension of length, so their kinetic energy is $\tfrac12M(\dot Q_\theta^2+\dot Q_\epsilon^2)$. Polar coordinates and a complex coordinate $q$ are introduced by

$$
q=Q_\theta+iQ_\epsilon=\rho e^{i\phi},\qquad \rho\ge0 .
$$

With all other symmetry coordinates set to zero, orthonormality allows (A1) to be inverted by transposition:

$$
u_{\pm z}=\frac{\rho}{\sqrt3}\cos\phi,\qquad
u_{\pm x}=\frac{\rho}{\sqrt3}\cos\Big(\phi-\frac{2\pi}{3}\Big),\qquad
u_{\pm y}=\frac{\rho}{\sqrt3}\cos\Big(\phi+\frac{2\pi}{3}\Big).\tag{A2}
$$

Thus $\phi=0$, $2\pi/3$ and $4\pi/3$ describe tetragonal elongations along $z$, $x$ and $y$. The opposite directions, $\phi=\pi$, $5\pi/3$ and $\pi/3$, describe compressions along the same axes.

The derivation rests on five premises.

1. The electronic space is spanned by two real orthonormal states $|\theta\rangle$ and $|\epsilon\rangle$ that do not depend on $q$. They form an $E_g$ doublet and transform like $d_\theta=2z^2-x^2-y^2$ and $d_\epsilon=\sqrt3\,(x^2-y^2)$. Spin–orbit coupling and magnetic fields are absent, so the Hamiltonian at fixed nuclei is a real symmetric $2\times2$ matrix $W(q)$.
2. The nuclei move in the plane $(Q_\theta,Q_\epsilon)$, and the Hamiltonian is invariant under every operation of $O_h$ applied to electrons and nuclei together.
3. The elements of $W$ are polynomials of second degree in $Q_\theta$ and $Q_\epsilon$. The zero of energy is the degenerate level at $q=0$.
4. The adiabatic surfaces are the eigenvalues of $W$, in the sense of the Born–Oppenheimer separation. Depths, barriers and curvatures refer to these surfaces, without zero-point energy or non-adiabatic terms.
5. The force constant $K$, the linear coupling $F$ and the quadratic coupling $G$, defined in (A5), satisfy $F>0$ and $0<2G<K$.

## A.2 The potential matrix

Every operation of $O_h$ permutes the three quantities $x^2$, $y^2$, $z^2$, and it permutes the three sums $u_{+x}+u_{-x}$, $u_{+y}+u_{-y}$, $u_{+z}+u_{-z}$ in the same way. Up to a common factor, the coordinates (A1) are built from these sums with the same coefficients as $d_\theta$ and $d_\epsilon$ are built from the squares. States and coordinates therefore transform by the same matrices. The six permutations are generated by one cyclic permutation and one exchange, so it suffices to impose invariance under these two.

The cyclic permutation $z\to x\to y\to z$ gives

$$
d_\theta\to-\tfrac12d_\theta+\tfrac{\sqrt3}{2}d_\epsilon,\qquad
d_\epsilon\to-\tfrac{\sqrt3}{2}d_\theta-\tfrac12d_\epsilon .
$$

It acts on the components of a state or of a distortion as the rotation

$$
R=\begin{pmatrix}\cos\alpha&-\sin\alpha\\ \sin\alpha&\cos\alpha\end{pmatrix},\qquad \alpha=\frac{2\pi}{3},
$$

and so sends $q$ to $\eta q$, where $\eta=e^{2\pi i/3}$. The exchange $x\leftrightarrow y$ acts as $P=\mathrm{diag}(1,-1)$ and sends $q$ to $q^*$. The second premise then reads

$$
W(\eta q)=R\,W(q)\,R^{\mathsf T},\qquad W(q^*)=P\,W(q)\,P .
$$

Split the real symmetric matrix into a multiple of the unit matrix and a traceless part:

$$
W=w_0\,\mathbb 1+\begin{pmatrix}a&b\\ b&-a\end{pmatrix},\qquad w\equiv a+ib .\tag{A3}
$$

Conjugation by $R$ leaves $w_0$ unchanged and replaces $a$ by $a\cos2\alpha-b\sin2\alpha$ and $b$ by $a\sin2\alpha+b\cos2\alpha$. It therefore multiplies $w$ by $e^{2i\alpha}=\eta^2$. Conjugation by $P$ reverses the sign of $b$. The invariance conditions become

$$
\begin{aligned}
w_0(\eta q)&=w_0(q),& w(\eta q)&=\eta^2w(q),\\
w_0(q^*)&=w_0(q),& w(q^*)&=w(q)^* .
\end{aligned}\tag{A4}
$$

By premise 3, $w_0$ and $w$ are linear combinations of six monomials. Since $\eta^3=1$ and $\eta^*=\eta^2$, the substitution $q\to\eta q$ multiplies them by the following factors.

| Monomial | $1$ | $q$ | $q^*$ | $q^2$ | $qq^*$ | $q^{*2}$ |
|---|---|---|---|---|---|---|
| Factor | $1$ | $\eta$ | $\eta^2$ | $\eta^2$ | $1$ | $\eta$ |

The first line of (A4) selects $1$ and $qq^*$ for $w_0$, and $q^*$ and $q^2$ for $w$. The second line makes the two coefficients in $w$ real, and the choice of energy zero removes the constant in $w_0$. Three real constants remain, which we define by

$$
w_0=\tfrac12K\,qq^*,\qquad w=-Fq^*-Gq^2 .\tag{A5}
$$

There is no factor $\tfrac12$ in front of $G$ in this convention. The constant $F$ is an energy per length, while $K$ and $G$ are energies per length squared. Taking the real and imaginary parts of $w$ gives

$$
W=\tfrac12K\rho^2\,\mathbb 1
+F\rho\begin{pmatrix}-\cos\phi&\sin\phi\\ \sin\phi&\cos\phi\end{pmatrix}
-G\rho^2\begin{pmatrix}\cos2\phi&\sin2\phi\\ \sin2\phi&-\cos2\phi\end{pmatrix}.\tag{A6}
$$

## A.3 The adiabatic surfaces and their intersections

The characteristic equation of (A3) is $(V-w_0)^2=a^2+b^2$, with roots $V_\pm=w_0\pm|w|$. From (A5),

$$
-w^*=\rho e^{i\phi}\left(F+G\rho\,e^{-3i\phi}\right).\tag{A7}
$$

Taking the modulus yields the two surfaces

$$
V_\pm=\tfrac12K\rho^2\pm\rho S,\qquad
S=\sqrt{F^2+G^2\rho^2+2FG\rho\cos3\phi}.\tag{A8}
$$

The angle enters through the cross term between linear and quadratic coupling, so both surfaces are even in $\phi$ and have period $2\pi/3$. Reversing the sign of $F$ or of $G$ has the same effect on (A8) as replacing $\phi$ by $\phi+\pi$. The energies, radii and curvatures found below therefore carry over to other signs with $|F|$ and $|G|$ in place of $F$ and $G$; for $FG<0$, elongations and compressions exchange roles.

The surfaces touch where $\rho S=0$. One such point is the origin, near which the gap $V_+-V_-$ is $2F\rho$ to first order. To find the others, write

$$
S^2=(F-G\rho)^2+2FG\rho\,(1+\cos3\phi).
$$

Both terms are non-negative, so $S$ vanishes if and only if both vanish, that is, at

$$
\rho_c=\frac FG,\qquad \phi=\frac\pi3,\ \pi,\ \frac{5\pi}{3}.\tag{A9}
$$

For a small radial step $\delta\rho$ and a small tangential step $s=\rho_c\,\delta\phi$ from one of these points, $S^2=G^2(\delta\rho^2+9s^2)$ to second order. The gap is then $2F\sqrt{\delta\rho^2+9s^2}$ to first order. It opens linearly in every direction, so all four degeneracies are conical intersections. Away from them $V_-$ is smooth.

## A.4 Stationary points of the lower surface

Differentiating (A8) with respect to the angle gives

$$
\frac{\partial V_-}{\partial\phi}=\frac{3FG\rho^2\sin3\phi}{S}.\tag{A10}
$$

Because $FG\neq0$, a smooth stationary point must have $\sin3\phi=0$. It lies on one of six rays, which fall into two families.

**Rays with $\cos3\phi=1$.** Here $S=F+G\rho$, and

$$
V_-=\tfrac12(K-2G)\rho^2-F\rho .\tag{A11}
$$

For $K\le2G$ this function would decrease without bound, which is the reason for the inequality in premise 5. For $K>2G$, completing the square gives $V_-=\tfrac12(K-2G)(\rho-\rho_m)^2-E_{\mathrm{JT}}$, with

$$
\rho_m=\frac{F}{K-2G},\qquad
E_{\mathrm{JT}}=\frac{F^2}{2(K-2G)} .\tag{A12}
$$

There are thus three stationary points at radius $\rho_m$ and angles $\phi=0$, $2\pi/3$, $4\pi/3$. The Jahn–Teller energy $E_{\mathrm{JT}}$ is their depth below the central intersection.

These points are the global minima. Indeed, $\cos3\phi\le1$ implies $S\le F+G\rho$, so that throughout the plane

$$
V_-\ge\tfrac12(K-2G)(\rho-\rho_m)^2-E_{\mathrm{JT}}\ge-E_{\mathrm{JT}} .
$$

Equality in both steps requires $\rho=\rho_m$ and $\cos3\phi=1$.

**Rays with $\cos3\phi=-1$.** Here $S=|F-G\rho|$, and the two sides of the intersection (A9) must be treated separately:

$$
V_-=\begin{cases}
\tfrac12(K+2G)\rho^2-F\rho, & \rho\le\rho_c,\\[2pt]
\tfrac12(K-2G)\rho^2+F\rho, & \rho\ge\rho_c .
\end{cases}\tag{A13}
$$

The outer branch has slope $(K-2G)\rho+F>0$ and contains no stationary point. The inner branch is a parabola whose lowest value, $-E_s$, lies at $\rho_s$, where

$$
\rho_s=\frac{F}{K+2G},\qquad
E_s=\frac{F^2}{2(K+2G)} .\tag{A14}
$$

Since $K+2G>G$, we have $\rho_s<\rho_c$, so this point does belong to the inner branch. There are thus three more stationary points, at radius $\rho_s<\rho_m$ and angles $\phi=\pi/3$, $\pi$, $5\pi/3$. The value $-E_s$ is the lowest that $V_-$ takes anywhere on these three rays.

**The intersections.** The four points at which $V_-$ has no gradient need a separate check. From the origin, $V_-$ falls with slope $-F$ in every direction. At $\rho_c$ the inner branch of (A13) has slope $F(K+G)/G>0$, so $V_-$ falls on moving inward. None of the intersections is therefore a local minimum, and the six points (A12) and (A14) exhaust the smooth stationary points.

## A.5 Curvatures

A curvature is defined here as a second derivative with respect to length in the $(Q_\theta,Q_\epsilon)$ plane, so that it has the dimension of $K$. In the orthonormal frame of radial and tangential unit vectors, the Hessian of a function $V$ has the elements

$$
H_{\rho\rho}=\frac{\partial^2V}{\partial\rho^2},\qquad
H_{\rho\phi}=\frac{\partial}{\partial\rho}\Big(\frac1\rho\frac{\partial V}{\partial\phi}\Big),\qquad
H_{\phi\phi}=\frac1{\rho^2}\frac{\partial^2V}{\partial\phi^2}+\frac1\rho\frac{\partial V}{\partial\rho}.
$$

By (A10), $\partial V_-/\partial\phi$ vanishes along the smooth parts of all six rays, and hence so does $H_{\rho\phi}$. The radial and tangential directions are therefore the principal axes at every stationary point. We denote the principal curvatures there by $k_\rho=H_{\rho\rho}$ and $k_\phi=H_{\phi\phi}$.

A second differentiation of (A10), using $\partial S/\partial\phi=-3FG\rho\sin3\phi/S$, gives

$$
\frac{\partial^2V_-}{\partial\phi^2}
=\frac{9FG\rho^2\cos3\phi}{S}+\frac{9F^2G^2\rho^3\sin^23\phi}{S^3}.
$$

At a stationary point the last term vanishes, as does $\partial V_-/\partial\rho$, leaving

$$
k_\phi=\frac{9FG\cos3\phi}{S}.\tag{A15}
$$

The values of $S$ at the two kinds of stationary point follow from (A12) and (A14):

$$
S_m=F+G\rho_m=F\,\frac{K-G}{K-2G},\qquad
S_s=F-G\rho_s=F\,\frac{K+G}{K+2G}.\tag{A16}
$$

At the minima, the radial curvature is read from (A11), and the angular curvature follows from (A15) with $\cos3\phi=1$ and $S=S_m$:

$$
k_\rho^{(m)}=K-2G,\qquad
k_\phi^{(m)}=\frac{9G\,(K-2G)}{K-G}.\tag{A17}
$$

Both are positive under premise 5. At the points (A14), the inner branch of (A13) and (A15) with $\cos3\phi=-1$ and $S=S_s$ give

$$
k_\rho^{(s)}=K+2G,\qquad
k_\phi^{(s)}=-\frac{9G\,(K+2G)}{K+G}.\tag{A18}
$$

One curvature is positive and the other negative. These three points are therefore first-order saddles, with the unstable direction tangential.

## A.6 The barrier

For a continuous path joining two different minima, take the highest value of $V_-$ along the path and measure it from $-E_{\mathrm{JT}}$. The barrier $\Delta$ is defined as the least such height over all paths. We bound it from below and then construct a path that attains the bound.

The three rays with $\cos3\phi=-1$, including their common origin, divide the plane into three sectors, each containing one minimum. A path between two minima must meet one of these rays, on which $V_-\ge-E_s$. Hence $\Delta\ge E_{\mathrm{JT}}-E_s$.

Now start at the minimum at $\phi=0$ and move radially inward from $\rho_m$ to $\rho_s$. By (A11) the energy rises monotonically. Next follow the circle $\rho=\rho_s$, on which $S>0$. By (A10) the energy rises until $\phi=\pi/3$, where it equals $-E_s$, and then falls until $\phi=2\pi/3$. Finally move radially outward to $\rho_m$, which lowers the energy to $-E_{\mathrm{JT}}$. The highest point of this path is the saddle, so the bound is attained:

$$
\Delta=E_{\mathrm{JT}}-E_s
=\frac{F^2}{2}\left(\frac1{K-2G}-\frac1{K+2G}\right)
=\frac{2GF^2}{K^2-4G^2}.
$$

Substituting $F^2=2(K-2G)E_{\mathrm{JT}}$ from (A12) gives

$$
\Delta=\frac{4G}{K+2G}\,E_{\mathrm{JT}} .\tag{A19}
$$

The ratio $\Delta/E_{\mathrm{JT}}$ increases from 0 to 1 as $G$ runs from 0 to $K/2$, and it is independent of $F$. Within premise 5, the route over a saddle is therefore lower than any route through the central intersection. No expansion in $G/K$ has been made: (A12), (A14) and (A17)–(A19) hold under premises 1–5 for the whole interval $0<G<K/2$.

## A.7 Consequences

**Small oscillations.** The kinetic energy is isotropic with mass $M$, so the principal axes of the Hessian are the normal modes of classical motion on $V_-$ about a minimum. Their angular frequencies are

$$
\omega_\rho=\sqrt{\frac{K-2G}{M}},\qquad
\omega_\phi=\omega_\rho\sqrt{\frac{9G}{K-G}} .\tag{A20}
$$

The angular mode is the softer one for $G<K/10$ and the stiffer one for $G>K/10$. As $G\to0$, both $\Delta$ and $\omega_\phi$ tend to zero, and minima and saddles merge into a circular trough of radius $F/K$ and depth $\tfrac12F^2/K$.

**Barrier and angular stiffness.** The cosine profile $\tfrac12\Delta(1-\cos3\phi)$ has the same period and barrier as the warped surface, and its second derivative at $\phi=0$ is $9\Delta/2$. From (A12), (A17) and (A19), the corresponding derivative of $V_-$ at a minimum is

$$
\rho_m^2\,k_\phi^{(m)}=\frac{9\Delta}{2}\,\frac{K+2G}{K-G}.\tag{A21}
$$

It exceeds the cosine value by the factor $(K+2G)/(K-G)$, which tends to 1 as $G\to0$.

**Vertical gaps.** The separation of the surfaces at fixed nuclei is $2\rho S$. With (A16), its values at a minimum and at a saddle are

$$
\Gamma_m=\frac{2F^2(K-G)}{(K-2G)^2},\qquad
\Gamma_s=\frac{2F^2(K+G)}{(K+2G)^2}.\tag{A22}
$$

**Electronic states.** Let $\chi$ be the argument of $-w^*$, so that $a=-|w|\cos\chi$ and $b=|w|\sin\chi$. Multiplication by the matrix (A3) shows that the eigenvector belonging to $V_-$ is

$$
|-\rangle=\cos\frac\chi2\,|\theta\rangle-\sin\frac\chi2\,|\epsilon\rangle .
$$

At all six stationary points the bracket in (A7) is real and positive, so $\chi=\phi$. The minimum elongated along $z$ therefore carries the state $|\theta\rangle$, and the saddle compressed along $z$ carries $|\epsilon\rangle$, up to sign. On the circle $\rho=\rho_s$ the bracket has a positive real part, because $G\rho_s<F$, and its argument returns to its starting value after one circuit. The angle $\chi$ then advances by $2\pi$, and the real state $|-\rangle$ changes sign on a circuit through the three saddles.

## A.8 Numerical illustration: a model NiO₆ octahedron

Consider a model NiO₆ octahedron representing an isolated Ni³⁺ centre in a nickel-oxide memory layer. We assume surroundings of cubic symmetry and the low-spin configuration $t_{2g}^6e_g^1$, whose single $e_g$ electron supplies the doublet of premise 1. The assumed parameters are $K$ = 15 eV/Å², $F$ = 3 eV/Å and $G$ = 1 eV/Å², which satisfy premise 5. The ligand mass is that of oxygen, $M$ = 16 amu. All results below belong to this model.

The radii and energies follow from (A12) and (A14), the curvatures from (A17) and (A18), the bond changes from (A2), and the gaps from (A22).

| Quantity | Minima (elongated) | Saddles (compressed) |
|---|---|---|
| Radius $\rho$ (Å) | 0.231 | 0.176 |
| Energy $V_-$ (meV) | −346 | −265 |
| Radial curvature (eV/Å²) | 13 | 17 |
| Angular curvature (eV/Å²) | 8.36 | −9.56 |
| Change of the two axial bonds (Å) | 0.133 | −0.102 |
| Change of the four equatorial bonds (Å) | −0.0666 | 0.0509 |
| Vertical gap (eV) | 1.49 | 0.997 |

With the same $K$ and $F$ but $G=0$, the trough would have radius 0.200 Å and depth 300 meV. The quadratic coupling deepens three of its directions to $E_{\mathrm{JT}}$ = 346 meV and raises the three directions between them. By (A19) the barrier is $\Delta$ = 81.4 meV, a fraction 0.235 of the Jahn–Teller energy, and the factor in (A21) is 1.21.

The frequencies (A20) correspond to the quanta $\hbar\omega_\rho$ = 58.3 meV and $\hbar\omega_\phi$ = 46.7 meV. The angular mode is the softer one, since $G<K/10$ in this model. The barrier that separates the octahedra elongated along $x$, $y$ and $z$ amounts to 1.74 quanta of this mode.